**Self-discharge of a capacitor through its own dielectric**

The program tests the result $\tau=\varepsilon_0\varepsilon_r\rho$ for the $1/e$ time of the voltage, where $\varepsilon_r$ is the relative permittivity and $\rho$ the resistivity of a uniform ohmic dielectric. For $\varepsilon_r=40$ and $\rho=10^{13}\ \Omega\,$m it prints 3542 s, or 0.984 h. It asserts that a time integration of the discharge reproduces the $1/e$ and 10 % loss times of voltage and energy, and that the Joule heat equals the initial energy. It also asserts that a cylindrical trench, with capacitance from field energy and resistance from shells in series, has the same $RC$. Further assertions cover the antiferroelectric switching delay $P_s\rho/E_b$ (switching polarization times resistivity over switch-back field), the Poole–Frenkel barrier lowering and decay times, and the two integrals behind the slow-polarization estimate. Tunnelling is asserted to stay below a thousandth of the ohmic leakage. The temperature and voltmeter cases are computed from stated model inputs without a separate test. The output shows how much the field at which $\rho$ is specified matters: in the simple Poole–Frenkel model used here, where the full barrier lowering enters the conductivity and screening by the electrodes is left out, the initial time constant is 3542 s if $\rho$ applies at the working field, but 3.46 ms if it is the zero-field limit.

## Verification by program

```python
# Result under test: an isolated capacitor filled with a uniform ohmic dielectric
# loses its voltage as exp(-t/tau), tau = eps0*eps_r*rho, for any electrode shape;
# eps_r = 40 and rho = 1e13 ohm m give tau of about one hour.
# Symbols: eps_r relative permittivity, rho resistivity, C capacitance,
# R leakage resistance, tau 1/e time of the voltage. SI units inside the program.
# Side estimates size effects outside this model: antiferroelectric switching,
# Poole-Frenkel conduction, heat, slow polarization, tunnelling, a voltmeter.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp, solve_ivp, trapezoid
from scipy.optimize import minimize_scalar

e, eps0, hbar, m_e = const.e, const.epsilon_0, const.hbar, const.m_e
k_eV = const.k / e

# Inputs of the example
eps_r, rho = 40.0, 1e13
thickness, area, V0, T = 10e-9, 1e-8, 1.0, 300.0
field = V0 / thickness
eps = eps0 * eps_r
tau = eps * rho

# Flat film: circuit elements and time integration of the discharge
C = eps * area / thickness
R = rho * thickness / area
W0 = 0.5 * C * V0**2


def discharge(resistance):
    """Integrate C dV/dt = -V/R; return 1/e times of V and energy, 10 % loss
    times of V and energy, and the Joule heat as a fraction of W0."""
    def rate(t, y):
        return [-y[0] / (resistance * C), y[0]**2 / resistance / W0]

    def voltage_event(level):
        return lambda t, y: y[0] / V0 - level

    def energy_event(level):
        return lambda t, y: 0.5 * C * y[0]**2 / W0 - level

    events = [voltage_event(np.exp(-1)), energy_event(np.exp(-1)),
              voltage_event(0.9), energy_event(0.9)]
    span = 12 * resistance * C
    sol = solve_ivp(rate, (0, span), [V0, 0.0], events=events,
                    rtol=1e-9, atol=1e-12, max_step=span / 200)
    return [times[0] for times in sol.t_events] + [sol.y[1, -1]]


t_V, t_W, t_V90, t_W90, heat = discharge(R)
assert abs(t_V / tau - 1) < 1e-5
assert abs(t_W / (tau / 2) - 1) < 1e-5
assert abs(t_V90 / (tau * np.log(1 / 0.9)) - 1) < 1e-5
assert abs(t_W90 / (tau * np.log(1 / 0.9) / 2) - 1) < 1e-5
assert abs(heat - 1) < 1e-6
assert abs(tau / 3600 - 1) < 0.05

# Cylindrical trench: C from field energy, R from shells in series (radii in nm)
r_in, r_out, height = 50.0, 60.0, 1e-6
grid = np.linspace(r_in, r_out, 41)
start = np.vstack((1 - (grid - r_in) / (r_out - r_in),
                   -np.ones_like(grid) / (r_out - r_in)))
bvp = solve_bvp(lambda r, y: np.vstack((y[1], -y[1] / r)),
                lambda ya, yb: np.array([ya[0] - 1, yb[0]]),
                grid, start, tol=1e-8)
assert bvp.success
energy_integral = quad(lambda r: bvp.sol(r)[1]**2 * r, r_in, r_out)[0]
C_trench = 2 * (0.5 * eps * 2 * np.pi * height * energy_integral)
R_trench = quad(lambda r: rho / (2 * np.pi * r * height), r_in, r_out)[0]
assert abs(C_trench * R_trench / tau - 1) < 1e-5

# Antiferroelectric switching back: scaled field u = E/Eb, scaled time t/tau
P_switch, E_back = 0.15, 1e8
ratio_P = P_switch / (eps * E_back)
width, u_start, u_end = 0.03, 1.5, 0.6


def switching_rate(s, u):
    slope = 0.5 / width / np.cosh((u[0] - 1) / width)**2
    return [-u[0] / (1 + ratio_P * slope)]


def reached(s, u):
    return u[0] - u_end


reached.terminal = True
afe = solve_ivp(switching_rate, (0, 50), [u_start], events=reached,
                rtol=1e-8, atol=1e-10, max_step=0.02)
delay_numeric = tau * (afe.t_events[0][0] - np.log(u_start / u_end))
delay = P_switch * rho / E_back
# The finite width of the switching curve shifts the delay by about 0.1 %
assert abs(delay_numeric / delay - 1) < 3e-3

# Poole-Frenkel: lowering of a Coulomb trap barrier by the field, in eV
eps_opt = 4.5
lowering = np.sqrt(e * field / (np.pi * eps0 * eps_opt))
top = minimize_scalar(
    lambda x: e / (4 * np.pi * eps0 * eps_opt * x * 1e-9) + field * x * 1e-9,
    bounds=(0.1, 10), method="bounded", options={"xatol": 1e-8})
assert abs(top.fun / lowering - 1) < 1e-6
assert top.x * 1e-9 < thickness
b = lowering / (k_eV * T)
speedup = np.exp(b)


def pf_time(u):
    """Time in units of tau to reach E/E0 = u, with rho valid at E0."""
    return quad(lambda v: np.exp(b * (1 - np.sqrt(v))) / v, u, 1)[0]


pf = solve_ivp(lambda s, u: [-u[0] * np.exp(-b * (1 - np.sqrt(u[0])))],
               (0, 1.2 * pf_time(np.exp(-1))), [1.0],
               events=[lambda s, u: u[0] - 0.9, lambda s, u: u[0] - np.exp(-1)],
               rtol=1e-9, atol=1e-11)
pf_90, pf_e = pf.t_events[0][0], pf.t_events[1][0]
assert abs(pf_90 / pf_time(0.9) - 1) < 1e-4
assert abs(pf_e / pf_time(np.exp(-1)) - 1) < 1e-4
assert pf_e > 1

# Thermally activated leakage
E_act, T_hot = 0.5, 358.0
tau_hot = tau * np.exp(E_act / k_eV * (1 / T_hot - 1 / T))

# Slow polarization: a flat spectrum of relaxation times (per unit of ln time)
# gives a flat loss of pi/2 and a step response growing by 1 per unit of ln t
loss = quad(lambda z: 0.5 / np.cosh(z), -30, 30, points=[0])[0]
growth = quad(lambda z: np.exp(-np.exp(-z)) - np.exp(-np.exp(1 - z)),
              -6, 35, points=[0, 1])[0]
assert abs(loss - np.pi / 2) < 1e-6
assert abs(growth - 1) < 1e-6
tan_delta, t_charge = 0.01, 1e-3
absorption = 2 * tan_delta / np.pi * np.log(tau / t_charge)

# Tunnelling through the tilted barrier: WKB, zero temperature
barrier, mass = 1.8, 0.2
depth = np.linspace(0, 1.5, 1501)          # eV below the Fermi level
x = np.linspace(0, thickness, 401)
height_eV = barrier + depth[:, None] - field * x[None, :]
kappa = np.sqrt(2 * mass * m_e * e * height_eV) / hbar
transmission = np.exp(-2 * trapezoid(kappa, x, axis=1))
supply = np.minimum(depth, V0)
J_tunnel = (e * m_e / (2 * np.pi**2 * hbar**3) * e**2
            * trapezoid(transmission * supply, depth))
J_leak = field / rho
assert J_tunnel < 1e-3 * J_leak

# Voltmeter in parallel with the film
R_meter = 1e7
t_meter = discharge(R * R_meter / (R + R_meter))[0]

E_break = 4e8
assert field < E_break

print(f"relative permittivity: {eps_r:.0f}")
print(f"resistivity: {rho:.0e} ohm m")
print(f"vacuum permittivity: {eps0:.4e} F/m")
print(f"film thickness: {thickness*1e9:.0f} nm")
print(f"film area: {area*1e12:.0f} um2")
print(f"initial voltage: {V0:.1f} V")
print(f"initial field: {field/1e8:.2f} MV/cm")
print(f"temperature: {T:.0f} K")
print(f"capacitance: {C*1e12:.1f} pF")
print(f"leakage resistance: {R:.2e} ohm")
print(f"stored charge density: {eps*field*100:.2f} uC/cm2")
print(f"stored energy density: {0.5*eps*field**2/1e6:.2f} J/cm3")
print(f"initial leakage current density: {J_leak*1e5:.2f} nA/cm2")
print(f"tau = eps0*eps_r*rho: {tau:.0f} s = {tau/3600:.3f} h")
print(f"1/e time of voltage, integrated: {t_V:.0f} s")
print(f"1/e time of energy, integrated: {t_W:.0f} s = {t_W/3600:.3f} h")
print(f"time to lose 10 % of voltage: {t_V90:.0f} s")
print(f"time to lose 10 % of energy: {t_W90:.0f} s")
print(f"voltage left after 1 h: {100*np.exp(-3600/tau):.1f} %")
print(f"energy left after 1 h: {100*np.exp(-7200/tau):.1f} %")
print(f"Joule heat / initial energy: {heat:.6f}")
print(f"trench inner, outer radius: {r_in:.0f}, {r_out:.0f} nm")
print(f"trench height: {height*1e9:.0f} nm")
print(f"trench capacitance: {C_trench*1e15:.2f} fF")
print(f"trench leakage resistance: {R_trench:.3e} ohm")
print(f"trench R*C: {C_trench*R_trench:.0f} s")
print(f"switching polarization: {P_switch*100:.0f} uC/cm2")
print(f"switch-back field: {E_back/1e8:.1f} MV/cm")
print(f"switching delay Ps*rho/Eb: {delay:.0f} s = {delay/3600:.2f} h")
print(f"switching delay, integrated: {delay_numeric:.0f} s")
print(f"optical permittivity: {eps_opt:.1f}")
print(f"Poole-Frenkel barrier lowering: {lowering:.3f} eV")
print(f"distance of barrier top from trap: {top.x:.2f} nm")
print(f"thermal energy kT: {k_eV*T:.5f} eV")
print(f"lowering / kT: {b:.2f}")
print(f"conductivity factor, working/zero field: {speedup:.2e}")
print(f"initial tau if rho is zero-field limit: {tau/speedup*1e3:.2f} ms")
print(f"PF, rho at working field, 10 % V loss: {pf_90*tau:.0f} s")
print(f"PF, rho at working field, 1/e time: {pf_e*tau/3600:.1f} h")
print(f"activation energy at working field: {E_act:.2f} eV")
print(f"hot temperature: {T_hot:.0f} K")
print(f"tau at hot temperature: {tau_hot:.0f} s")
print(f"leakage increase when hot: {tau/tau_hot:.1f} times")
print(f"loss tangent: {tan_delta:.2f}")
print(f"charging time: {t_charge*1e3:.0f} ms")
print(f"first-order voltage drop by slow polarization at tau: {100*absorption:.1f} %")
print(f"tunnel barrier: {barrier:.1f} eV")
print(f"tunnelling mass: {mass:.1f} electron masses")
print(f"tunnel current density: {J_tunnel*1e5:.1e} nA/cm2")
print(f"tunnel / ohmic current: {J_tunnel/J_leak:.1e}")
print(f"breakdown field: {E_break/1e8:.1f} MV/cm")
print(f"working / breakdown field: {field/E_break:.2f}")
print(f"voltmeter resistance: {R_meter/1e6:.0f} Mohm")
print(f"1/e time with voltmeter: {t_meter*1e3:.2f} ms")
print("OK")
```

Printed output:

```
relative permittivity: 40
resistivity: 1e+13 ohm m
vacuum permittivity: 8.8542e-12 F/m
film thickness: 10 nm
film area: 10000 um2
initial voltage: 1.0 V
initial field: 1.00 MV/cm
temperature: 300 K
capacitance: 354.2 pF
leakage resistance: 1.00e+13 ohm
stored charge density: 3.54 uC/cm2
stored energy density: 1.77 J/cm3
initial leakage current density: 1.00 nA/cm2
tau = eps0*eps_r*rho: 3542 s = 0.984 h
1/e time of voltage, integrated: 3542 s
1/e time of energy, integrated: 1771 s = 0.492 h
time to lose 10 % of voltage: 373 s
time to lose 10 % of energy: 187 s
voltage left after 1 h: 36.2 %
energy left after 1 h: 13.1 %
Joule heat / initial energy: 1.000000
trench inner, outer radius: 50, 60 nm
trench height: 1000 nm
trench capacitance: 12.21 fF
trench leakage resistance: 2.902e+17 ohm
trench R*C: 3542 s
switching polarization: 15 uC/cm2
switch-back field: 1.0 MV/cm
switching delay Ps*rho/Eb: 15000 s = 4.17 h
switching delay, integrated: 15011 s
optical permittivity: 4.5
Poole-Frenkel barrier lowering: 0.358 eV
distance of barrier top from trap: 1.79 nm
thermal energy kT: 0.02585 eV
lowering / kT: 13.84
conductivity factor, working/zero field: 1.02e+06
initial tau if rho is zero-field limit: 3.46 ms
PF, rho at working field, 10 % V loss: 545 s
PF, rho at working field, 1/e time: 48.9 h
activation energy at working field: 0.50 eV
hot temperature: 358 K
tau at hot temperature: 154 s
leakage increase when hot: 23.0 times
loss tangent: 0.01
charging time: 1 ms
first-order voltage drop by slow polarization at tau: 9.6 %
tunnel barrier: 1.8 eV
tunnelling mass: 0.2 electron masses
tunnel current density: 1.2e-06 nA/cm2
tunnel / ohmic current: 1.2e-06
breakdown field: 4.0 MV/cm
working / breakdown field: 0.25
voltmeter resistance: 10 Mohm
1/e time with voltmeter: 3.54 ms
OK
```
